Dear colleague,

The ionisation coefficient of hot electrons in a gate oxide has two classic forms. One varies as an exponential of $1/F^2$ (Wolff), the other as an exponential of $1/F$ (Shockley), where $F$ is the magnitude of the field. Below I derive both from one set of premises, show where their exponents cross, and find the slope of the energy tail for fields at which neither form holds.

## 1. Premises and conventions

Let $e>0$ be the elementary charge. The force $eF$ on an electron points along $+z$, the field is uniform and the state is steady. The premises are these.

1. The conduction band is parabolic and isotropic, with kinetic energy $E=mv^2/2$ measured from the band edge.
2. Collisions have the same mean free path $L$ at every energy. The direction after a collision is random and isotropic.
3. A collision removes the energy $E_p$. If the electron has less than $E_p$, the collision brings it to rest. No energy is absorbed from the lattice.
4. Above the threshold $E_i>E_p$ an electron ionises with a constant mean free path $L_i$. I take $L_i\gg L$ and leave out the effect of ionisation on the distribution.

Two abbreviations will save space:
$$a\equiv eFL,\qquad r\equiv \frac{E_p}{a}.$$
So $a$ is the energy gained over one mean free path along the force, and $r$ is the loss per collision in units of that gain.

Let $\mu=v_z/v$, let $f(E,\mu)$ be the occupation of a state, and let angle brackets denote the average over directions, $\langle X\rangle=\frac12\int_{-1}^{1}X\,d\mu$. I write
$$f_0(E)=\langle f\rangle,\qquad j(E)=\langle \mu f\rangle .$$
The density of states is $g\propto\sqrt E$ and the speed is $v\propto\sqrt E$, so $gv\propto E$.

The ionisation coefficient $\alpha$ is the number of ionisations per unit length of drift. It equals the ionisation rate per volume divided by the drift flux of electrons:
$$\alpha=\frac{1}{L_i}\,\frac{\int_{E_i}^{\infty}E f_0\,dE}{\int_0^\infty E\,j\,dE}. \tag{1}$$

## 2. The kinetic equation

The force changes $f$ through the term $(eF/m)\,\partial f/\partial v_z$. The chain rule gives $\partial E/\partial v_z=mv\mu$ and $\partial\mu/\partial v_z=(1-\mu^2)/v$. With $mv^2=2E$ the term becomes
$$eFv\left[\mu\,\frac{\partial f}{\partial E}+\frac{1-\mu^2}{2E}\,\frac{\partial f}{\partial\mu}\right].$$

Electrons leave a state at the rate $vf/L$. They arrive at energy $E$ from energy $E+E_p$, spread evenly over directions. Conservation of their number requires the arrival rate per state to be $g(E+E_p)\,v(E+E_p)\,f_0(E+E_p)/[L\,g(E)]$. Since $gv\propto E$, this equals $(v/L)(1+E_p/E)f_0(E+E_p)$. Multiplying the steady balance by $L/v$ gives, for $E>0$,
$$a\left[\mu\,\frac{\partial f}{\partial E}+\frac{1-\mu^2}{2E}\,\frac{\partial f}{\partial\mu}\right]+f=\left(1+\frac{E_p}{E}\right)f_0(E+E_p). \tag{2}$$
Electrons that collide below $E_p$ re-enter at $E=0$.

Now average (2) over directions. An integration by parts gives $\langle(1-\mu^2)\,\partial f/\partial\mu\rangle=2j$, so the bracket averages to $j'+j/E=(Ej)'/E$, with a prime for $d/dE$. Multiplication by $E$ yields
$$a\,(Ej)'=(E+E_p)f_0(E+E_p)-Ef_0(E).$$
The right side is the derivative of $\int_E^{E+E_p}E'f_0(E')\,dE'$. Both this integral and $Ej$ vanish at infinite energy, so the constant of integration is zero:
$$a\,E\,j(E)=\int_E^{E+E_p}E'f_0(E')\,dE'. \tag{3}$$
The left side is the flow up the energy axis driven by the field. The right side is the flow down it caused by collisions.

## 3. The diffusive limit

Let $a\gg E_p$, so that $r\ll1$. Many collisions are then needed to remove the energy $a$, and their random directions keep $f$ nearly isotropic. Put
$$f=f_0(E)+\mu f_1(E),\qquad j=\tfrac13 f_1 .$$
Multiply (2) by $\mu$ and average. The right side has no $\mu$ dependence and drops out. On the left, $\langle\mu^2\rangle=1/3$, while the terms in $f_1$ inside the bracket vanish because $\langle\mu^3\rangle=0$ and $\langle\mu(1-\mu^2)\rangle=0$. What remains is
$$\frac a3 f_0'+\frac13f_1=0,\qquad\text{so}\qquad f_1=-a f_0'. \tag{4}$$

In (3), $f_0$ changes little over the interval $E_p$ if $E_p$ is small against both $E$ and the decay energy of the tail. The integral is then $E_pEf_0$ to leading order. With $j=-af_0'/3$ this gives
$$-\frac{a^2}{3}f_0'=E_pf_0 ,$$
$$f_0(E)\propto\exp(-\kappa_WE),\qquad \kappa_W=\frac{3E_p}{(eFL)^2}. \tag{5}$$
This is Wolff's tail.

The assumptions can now be checked on the solution. The decay energy is $1/\kappa_W$, and $\kappa_WE_p=3r^2\ll1$, as the integral required. The anisotropy is
$$\frac{f_1}{f_0}=a\kappa_W=3r=\frac{3E_p}{eFL}, \tag{6}$$
which is small too. The next angular term is $f_2P_2(\mu)$, with $P_2$ the second Legendre polynomial. Projecting the bracket in (2) on $P_2$ gives, to leading order,
$$f_2=-\frac{2a}{3}\left(f_1'-\frac{f_1}{2E}\right)=\frac23\left(a\kappa_W+\frac{a}{2E}\right)f_1 .$$
So $f_2$ is small against $f_1$ when $r\ll1$ and $E\gg a$. The energies below $a$ hold a share of order $(a\kappa_W)^2=9r^2$ of the integral $\int Ef_0\,dE$, which therefore may be taken with (5) at all energies.

For the ionisation coefficient, insert (5) and $j=a\kappa_Wf_0/3$ in (1). The two integrals are
$$\int_{E_i}^\infty E\exp(-\kappa_WE)\,dE=\frac{1+\kappa_WE_i}{\kappa_W^2}\exp(-\kappa_WE_i),$$
$$\int_0^\infty E\,j\,dE=\frac{a\kappa_W}{3}\,\frac1{\kappa_W^2}=\frac{E_p}{a}\,\frac{1}{\kappa_W^2}.$$
Hence
$$\alpha_W=\frac{1}{L_i}\,\frac{eFL}{E_p}\,(1+\kappa_WE_i)\exp\left[-\frac{3E_pE_i}{(eFL)^2}\right]. \tag{7}$$
The exponent is Wolff's. The factor before it depends on the field as well, but algebraically. Section 5 adds the condition on $E_i$ under which the exponent itself is accurate.

## 4. The ballistic limit

Now let $a\to0$ at fixed $E_p$ and $E_i$. An electron that starts from rest moves straight along the force, and its energy after a distance $z$ is $eFz$. It covers this distance without a collision with probability $\exp(-z/L)$. The mean path that it travels above threshold in this first flight is
$$\int_{E_i/(eF)}^\infty \exp(-z/L)\,dz=L\exp\left(-\frac{E_i}{eFL}\right). \tag{8}$$

You may ask about electrons that collide on the way and still reach $E_i$. Call the motion from one rest to the next a cycle. Each collision inside a cycle costs $E_p$ in full, since a collision below $E_p$ would end the cycle. After $n$ such collisions and a total path $\ell$ the energy is $eFz-nE_p$ with $z\le\ell$. To be above threshold the electron therefore needs
$$\frac{\ell}{L}\ge X_n\equiv\frac{E_i+nE_p}{a}.$$
The number of collisions in a path $\ell=xL$ follows Poisson's law with mean $x$. So the mean path above threshold after $n$ collisions is at most
$$L\int_{X_n}^\infty\frac{x^n}{n!}\exp(-x)\,dx=L\exp(-X_n)\sum_{k=0}^n\frac{X_n^k}{k!}. \tag{9}$$

For any $\theta$ between 0 and 1 we have $\theta^{k-n}\ge1$ when $k\le n$, so the sum is at most $\theta^{-n}\exp(\theta X_n)$. Choose $\theta=a/E_i$. Relative to (8), the contribution of $n\geq 1$ collisions is then at most
$$\exp(1)\,y^n,\qquad y=\frac{E_i}{a}\exp\left(-\frac{E_p}{a}+\frac{E_p}{E_i}\right).$$
As $a\to0$ the exponential defeats the factor $E_i/a$, so $y\to0$, and the sum over $n\ge1$ vanishes.

The same bound with $E_i$ replaced by zero in $X_n$, and with $\theta=a/E_p$, limits the path travelled after the first collision of a cycle. It gives at most $L\,[r\exp(1-r)]^n$ for each $n\ge1$, and the sum vanishes as $r\to\infty$. The mean displacement per cycle thus tends to that of the first flight, which is $L$.

Over many cycles, $\alpha$ is the mean path above threshold divided by $L_i$ and by the mean displacement. Therefore
$$\alpha_S=\frac1{L_i}\exp\left(-\frac{E_i}{eFL}\right). \tag{10}$$
This is Shockley's limit. Its electrons are the ones that escape every collision from rest up to the threshold.

## 5. The tail between the limits

The two exponents are
$$B_W=\frac{3E_pE_i}{(eFL)^2},\qquad B_S=\frac{E_i}{eFL},\qquad \frac{B_W}{B_S}=\frac{3E_p}{eFL}. \tag{11}$$
They are equal at $eFL=3E_p$. At higher fields $B_W$ is the smaller, and at lower fields $B_S$.

By (6), the ratio in (11) is also the anisotropy $f_1/f_0$ of the diffusive solution. At the crossing it reaches 1, and beyond it $f_0+\mu f_1$ turns negative at $\mu=-1$. The diffusive premise has failed there, and the ballistic premise $eFL\ll E_p$ is not met either. So the crossing marks a region that needs its own solution, and (2) supplies one at high energy.

Let $E\to\infty$ at fixed $a$ and $E_p$. The terms of (2) with $1/E$ drop out, and we may try
$$f=\exp(-\kappa E)\,h(\mu),\qquad s\equiv a\kappa .$$
An additional power of $E$ would change terms of relative order $1/E$ and leave $\kappa$ as it is. Equation (2) becomes
$$(1-s\mu)\,h(\mu)=\exp(-sr)\,\langle h\rangle . \tag{12}$$
A positive, integrable $h$ requires $s<1$. Divide by $1-s\mu$, average over $\mu$ and cancel $\langle h\rangle$. Since $\langle1/(1-s\mu)\rangle=\operatorname{artanh}(s)/s$, the result is
$$\frac{\operatorname{artanh}s}{s}=\exp\left(s\,\frac{E_p}{eFL}\right),\qquad f\sim\exp\left(-\frac{sE}{eFL}\right). \tag{13}$$

**There is one root.** Call the left side $A(s)$ and write (13) as $\ln A(s)/s=r$. We have
$$A(s)=\left\langle\int_0^\infty \exp(-t)\exp(s\mu t)\,dt\right\rangle,$$
a weighted mean of exponentials in $s$. By Hölder's inequality $\ln A$ is convex, strictly so because $\mu t$ is not constant. As $\ln A(0)=0$, the ratio $\ln A(s)/s$ rises steadily. It starts at 0 for $s\to0$ and grows without bound for $s\to1$. Each $r>0$ thus has one root $s$ between 0 and 1.

**Both limits are contained.** For small $s$, $A=1+s^2/3+s^4/5+\dots$, so $\ln A=s^2/3+13s^4/90+\dots$ and
$$s=3r-\frac{117}{10}r^3+\dots \tag{14}$$
The first term gives $\kappa=3E_p/(eFL)^2$, which is (5). The second lowers the exponent at threshold by $\frac{117}{10}E_p^3E_i/(eFL)^4$, so the exponential in (7) also needs this quantity to be small. For $r\to\infty$ the root tends to $s=1$, and $\kappa\to1/(eFL)$, the exponent of (10).

**The tail decays more slowly than either limit says.** We have $s<1$. Moreover,
$$A(s)=\sum_{n=0}^\infty\frac{s^{2n}}{2n+1}>\sum_{n=0}^\infty\frac{s^{2n}}{3^n\,n!}=\exp\left(\frac{s^2}{3}\right),$$
because $3^nn!\ge2n+1$, with inequality from $n=2$ on. Then $sr=\ln A>s^2/3$, or $s<3r$. With the exponent $B=sE_i/(eFL)$ this says
$$B<B_S\quad\text{and}\quad B<B_W \tag{15}$$
at every field. At the crossing, where $r=1/3$, the root is $s=$ 0.734, whereas both limits would put 1 in its place.

**How high must $E$ be?** With $h$ scaled so that the left side of (12) is 1, the angular term dropped from (2) is
$$\frac{a}{2E}\,\frac{s(1-\mu^2)}{(1-s\mu)^2}\le\frac{a}{2E}\,\frac{s}{1-s^2}, \tag{16}$$
with the maximum at $\mu=s$. The right side of (16) and $E_p/E$ must both be small. For $s\to1$ the bound in (16) grows, which is why the ballistic result at fixed $E_i$ rests on the counting of Section 4.

By (1), the factor $\exp(-B)$ passes from the tail to $\alpha$, since the drift flux in the denominator does not depend on $E_i$. A factor stands before it that (13) does not determine.

## 6. A model oxide at 8 to 12 MV/cm

Take a model of a silicon dioxide film with an assumed threshold $E_i=$ 9 eV, an assumed loss $E_p=$ 0.15 eV and an assumed mean free path $L=$ 0.5 nm. The exponents cross at the field
$$F_\times=\frac{3E_p}{eL},$$
which is 9.00 MV/cm and so lies inside the range. The table lists the exponents (11) and the exponent $B=sE_i/(eFL)$ from the root of (13).

| $F$ (MV/cm) | $eFL$ (eV) | $B_W$ | $B_S$ | $s$ | $B$ |
|---|---|---|---|---|---|
| 8.00 | 0.400 | 25.3 | 22.5 | 0.780 | 17.5 |
| 10.0 | 0.500 | 16.2 | 18.0 | 0.692 | 12.5 |
| 12.0 | 0.600 | 11.2 | 15.0 | 0.616 | 9.24 |

In the first row Shockley's exponent is the smaller of the two limits, and in the other rows Wolff's is. The exponent of the tail lies below both in each row, as (15) demands. At $E=E_i$ the bound (16) is largest in the first row, where it is 0.0442, and $E_p/E_i$ is 0.0167.

From the lowest to the highest field, the exponential factor of $\alpha$ grows by 1.3 × 10⁶ in Wolff's form, by 1800 in Shockley's form and by 4000 with the root of (13). 